**Noise of a quantum-well photodetector from random emission and capture**

For $N$ wells with capture probability $p$ per passage, mean current $I$ and a compliant injecting contact, the low-frequency noise is $S=2eI(2-p)/(Np)=4egI(1-p/2)$, with gain $g=1/(Np)$. The program counts discrete electrons in a master equation for one and two wells, and asserts that the mean current, noise and one case of the gain agree with the derived formulas, including a finite contact response. For larger structures it solves linear equations with displacement current and fixed voltage. It asserts the small-capture limit, the value $2eI/N$ at $p=1$, the full shot noise of a blocked contact, and the formulas for unequal wells and for two higher frequency bands. The output for a 50-well detector with rough GaAs/AlGaAs parameters gives a gain of 0.25 and a noise current of 39.2 fA/√Hz at 10 nA. With the assumed field scales, $S/(2eI)$ changes from 0.476 at 0.01 Hz to 0.515 at 1 kHz and 0.362 at 10 MHz. The last part gives rough scales for neglected effects, not their contributions to the noise. The impact-ionization figure is the chance of gaining 0.15 eV within one free path; an emitted electron travels about 30 such paths before capture, so its total chance is much larger. The reverse/forward factor uses the lattice temperature, although the drifting electrons are hotter. The thermal sensitivity takes the full 0.15 eV between ground state and barrier top as the activation energy; measured from the Fermi level it is about 0.136 eV, which lowers the sensitivity to about 27 %/K.

## Check in Python

```python
"""Current noise of a quantum-well photodetector with N wells.
Result under test (one-sided, low frequency, compliant contact):
    S = 2 e I (2-p)/(N p) = 4 e g I (1-p/2),   g = 1/(N p)
p: capture probability per well passage; I: mean current; g: gain.
c, c0: field derivatives of well emission and contact injection; r=c/c0.
F denotes the noise ratio S/(2 e I). Electron currents are positive.
The master equation counts discrete electrons; the network calculation
adds displacement current and the fixed-voltage condition.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def low_formula(N, p, r=0.0):
    return (N*p*(2-p) + r*r)/(N*p + r)**2


def count_electrons(N, p, a, b, M=50, extra=0.0):
    """Mean collector rate and Fano ratio from a master equation.
    State: excess electron number of every well, from -M to M.
    Well emission is 1+a*field+extra; injection is (1+b*field)/p."""
    shape = (2*M+1,)*N
    m = np.indices(shape).reshape(N, -1) - M
    size = m.shape[1]
    source = np.arange(size)
    field = [-sum((N-j)*m[j] for j in range(N))/(N+1)]
    for j in range(N):
        field.append(field[-1] + m[j])
    rates = [np.maximum((1+b*field[0])/p, 0)]
    rates += [np.maximum(1+a*f+extra, 0) for f in field[1:]]
    rows, cols, vals = [], [], []
    crow, ccol, cval = [], [], []
    for start in range(N+1):
        for stop in range(start+1, N+2):
            if stop <= N:
                prob = p*(1-p)**(stop-start-1)
            else:
                prob = (1-p)**(N-start)
            if prob == 0:
                continue
            new = m.copy()
            if start > 0:
                new[start-1] -= 1
            if stop <= N:
                new[stop-1] += 1
            ok = np.all(np.abs(new) <= M, axis=0)
            dest = np.ravel_multi_index(tuple(new[:, ok]+M), shape)
            src, rate = source[ok], prob*rates[start][ok]
            rows += [dest, src]
            cols += [src, src]
            vals += [rate, -rate]
            if stop == N+1:
                crow.append(dest)
                ccol.append(src)
                cval.append(rate)
    L = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(size, size)).tocsc()
    C = coo_matrix((np.concatenate(cval),
                    (np.concatenate(crow), np.concatenate(ccol))),
                   shape=(size, size)).tocsc()
    centre = size//2
    keep = np.delete(source, centre)
    solver = splu(L[keep][:, keep].tocsc())
    prob = np.zeros(size)
    prob[centre] = 1
    prob[keep] = solver.solve(-L[keep][:, [centre]].toarray().ravel())
    prob /= prob.sum()
    jump = C @ prob
    mean = jump.sum()
    memory = np.zeros(size)
    memory[keep] = solver.solve((mean*prob-jump)[keep])
    memory -= prob*memory.sum()
    return mean, (mean + 2*(C @ memory).sum())/mean


def network_noise(p, c, c0, omega):
    """Noise ratio of the terminal current; c and c0 are divided by
    permittivity and therefore have the unit of omega."""
    p = np.asarray(p, float)
    c = np.broadcast_to(c, p.shape)
    n = len(p)+1
    A = np.zeros((2*n+1, 2*n+1), complex)
    A[0, 0], A[0, n] = 1, -c0
    for k in range(1, n):
        A[k, k], A[k, k-1], A[k, n+k] = 1, -(1-p[k-1]), -c[k-1]
    for k in range(n):
        A[n+k, k], A[n+k, n+k], A[n+k, 2*n] = 1, 1j*omega, -1
    A[2*n, n:2*n] = 1
    pick = np.zeros(2*n+1)
    pick[-1] = 1
    h = np.linalg.solve(A.T, pick)
    return abs(h[0])**2 + np.sum(abs(h[1:n])**2*p*(2-p))


def middle_formula(N, p):
    q, L = 1-p, np.arange(1, N+1)
    top = p*(2-p)*np.sum(((1-q**L)/p)**2)
    return top/(N-q*(1-q**N)/p)**2


def pulse_sum(N, p):
    q = 1-p

    def mean_square(L):
        n = np.arange(1, L)
        return np.sum(n**2*p*q**(n-1)) + L**2*q**(L-1)
    total = mean_square(N+1)
    total += p*sum(mean_square(L) for L in range(1, N+1))
    return total/(N+1)**2


# Discrete-electron tests of mean, noise and gain
a, b = 0.05, 0.07
print(f"Master equation: emission slope {a}, contact slope {b} (1)")
for N in (1, 2):
    for p in (0.2, 0.6, 1.0):
        r = a*p/b
        mean, fano = count_electrons(N, p, a, b)
        expected = low_formula(N, p, r)
        assert abs(mean*p-1) < 2e-3
        assert abs(fano/expected-1) < 2e-3
        print(f"N={N} p={p} r={r:.4f}: F counted {fano:.5f}, "
              f"formula {expected:.5f} (1)")
p, added = 0.6, 0.05
base = count_electrons(2, p, a, b)[0]
more = count_electrons(2, p, a, b, extra=added)[0]
gain_count = (more-base)/(2*added)
gain_rule = 1/(2*p+a*p/b)
assert abs(gain_count/gain_rule-1) < 5e-3
print(f"Gain N=2 p=0.6: counted {gain_count:.5f}, "
      f"formula {gain_rule:.5f} (1)")

# Many-well limits and frequency bands
N = 50
for p in (0.01, 0.1, 0.5, 1.0):
    value = network_noise(np.full(N, p), 1, 1e8, 1e-9)
    assert abs(value/low_formula(N, p)-1) < 1e-4
    print(f"N=50 p={p}: F network {value:.5f}, "
          f"F/(2g) {value*N*p/2:.5f} (1)")
    if p == 0.01:
        assert abs(value*N*p/2-1) < 0.006
    if p == 1.0:
        assert abs(value*N-1) < 1e-4
blocked = network_noise(np.full(N, 0.1), 1, 1e-6, 1e-12)
assert abs(blocked-1) < 1e-3
print(f"Blocked contact N=50 p=0.1: F {blocked:.5f} (1)")
for N_test, p in ((50, 0.08), (50, 0.0001), (20, 1.0)):
    mid = network_noise(np.full(N_test, p), 1e-8, 1e8, 1)
    high = network_noise(np.full(N_test, p), 1e-9, 1e-9, 1)
    assert abs(mid/middle_formula(N_test, p)-1) < 1e-4
    assert abs(high/pulse_sum(N_test, p)-1) < 1e-5
    print(f"N={N_test} p={p}: middle/low "
          f"{mid/low_formula(N_test,p):.4f}, high F {high:.5f} (1)")

# Rough GaAs/AlGaAs detector example; lengths in cm, fields in V/cm
N, p = 50, 0.08
period, barrier, well = 50e-7, 45e-7, 5e-7
field, field_em, field_con = 1e4, 5e3, 1e3
density, area, temp = 1e-4, 1e-4, 77.0
velocity, eps_r = 5e6, 12.9
activation, mass_b, mass_w = 0.15, 0.09, 0.067
sheet, free_path = 4e11, 20e-7
e, kB, hbar, me = sc.e, sc.k, sc.hbar, sc.m_e
eps = eps_r*sc.epsilon_0/100
current = density*area
gain = 1/(N*p)
F = low_formula(N, p)
S = 2*e*current*F
print(f"Wells {N}, capture p {p} (1), temperature {temp:.0f} K")
print(f"Period {period*1e7:.0f}, barrier {barrier*1e7:.0f}, "
      f"well {well*1e7:.0f} nm")
print(f"Field {field/1e3:.0f}, emission scale {field_em/1e3:.0f}, "
      f"contact scale {field_con/1e3:.0f} kV/cm")
print(f"Current density {density:.1e} A/cm2, area {area:.1e} cm2")
print(f"Current {current*1e9:.2f} nA, gain {gain:.4f} (1)")
print(f"Noise ratio F {F:.4f} (1), S {S:.4e} A2/Hz")
print(f"Noise current {np.sqrt(S)*1e15:.3f} fA/sqrt(Hz)")
print(f"GR limit {np.sqrt(4*e*gain*current)*1e15:.3f}, full shot "
      f"{np.sqrt(2*e*current)*1e15:.3f} fA/sqrt(Hz)")
print(f"Same current at p=1: "
      f"{np.sqrt(2*e*current/N)*1e15:.3f} fA/sqrt(Hz)")
life, transit = period/(velocity*p), N*period/velocity
print(f"Drift velocity {velocity:.1e} cm/s, lifetime "
      f"{life*1e12:.2f} ps, transit {transit*1e12:.2f} ps")

# Finite frequency and contact compliance
rate_em = p*density/(field_em*eps)
rate_con = density/(field_con*eps)
r = rate_em/rate_con
print(f"Relative permittivity {eps_r} (1); rates/(2 pi): emission "
      f"{rate_em/(2*np.pi):.1f}, contact {rate_con/(2*np.pi):.1f} Hz")
for freq in (0.01, 100, 1e3, 1e4, 1e5, 1e7):
    value = network_noise(np.full(N, p), rate_em, rate_con,
                          2*np.pi*freq)
    if freq == 0.01:
        assert abs(value/low_formula(N, p, r)-1) < 1e-3
    print(f"Frequency {freq:g} Hz: F {value:.5f} (1)")
print(f"Contact r {r:.4f} (1), noise-power change "
      f"{100*(low_formula(N,p,r)/F-1):.2f} %")

# Capture varies from well to well, with emission slope following it
pk = p*np.where(np.arange(N) % 2, 1.3, 0.7)
spread = network_noise(pk, pk/p, 1e8, 1e-9)
spread_gain = np.mean(1/pk)/N
assert abs(spread/(2*spread_gain-1/N)-1) < 1e-4
print(f"Alternating p +/-30 %: gain {spread_gain:.4f} (1), "
      f"noise-power change {100*(spread/F-1):.2f} %")

# Sizes of other neglected effects
drop = field*period
reverse = np.exp(-e*drop/(kB*temp))
resistance = field_em*period*(N+1)/current
johnson = 4*kB*temp/resistance
print(f"Drop per period {drop*1e3:.1f} meV, kT "
      f"{kB*temp/e*1e3:.2f} meV, reverse/forward {reverse:.2e} (1)")
print(f"Equilibrium noise at model resistance / S: "
      f"{johnson/S:.4f} (1)")


def decay(x_m):
    energy = (activation-field*100*x_m)*e
    return np.sqrt(2*mass_b*me*energy)/hbar


action = quad(decay, 0, barrier/100)[0]
attempt = np.pi*hbar/(2*mass_w*me*(well/100)**2)
tunnel = e*sheet*attempt*np.exp(-2*action)
print(f"Activation {activation} eV, masses barrier {mass_b}, "
      f"well {mass_w} m_e, sheet density {sheet:.1e} cm^-2")
print(f"Ground-state tunnelling estimate {tunnel:.2e} A/cm2")
lucky = np.exp(-activation/(field*free_path))
print(f"Free path {free_path*1e7:.0f} nm, impact-ionization "
      f"path chance {lucky:.2e} (1)")
states = 2*(mass_b*me*kB*temp/(2*np.pi*hbar**2))**1.5/1e6
filling = density/(e*velocity)/states
print(f"Barrier-state filling {filling:.2e} (1)")
step = e/(eps*area*field_em)
print(f"One-electron field step / emission scale {step:.2e} (1)")
slope = activation*e/(kB*temp**2)
print(f"Thermal current sensitivity {100*slope:.1f} %/K")
print(f"Transit-time frequency {1/(2*np.pi*transit)/1e9:.2f} GHz")
print("done: every assertion held")
```

It prints:

```
Master equation: emission slope 0.05, contact slope 0.07 (1)
N=1 p=0.2 r=0.1429: F counted 3.23611, formula 3.23611 (1)
N=1 p=0.6 r=0.4286: F counted 0.96759, formula 0.96759 (1)
N=1 p=1.0 r=0.7143: F counted 0.51389, formula 0.51389 (1)
N=2 p=0.2 r=0.1429: F counted 2.51247, formula 2.51247 (1)
N=2 p=0.6 r=0.4286: F counted 0.70268, formula 0.70268 (1)
N=2 p=1.0 r=0.7143: F counted 0.34072, formula 0.34072 (1)
Gain N=2 p=0.6: counted 0.61404, formula 0.61404 (1)
N=50 p=0.01: F network 3.98000, F/(2g) 0.99500 (1)
N=50 p=0.1: F network 0.38000, F/(2g) 0.95000 (1)
N=50 p=0.5: F network 0.06000, F/(2g) 0.75000 (1)
N=50 p=1.0: F network 0.02000, F/(2g) 0.50000 (1)
Blocked contact N=50 p=0.1: F 0.99999 (1)
N=50 p=0.08: middle/low 1.0984, high F 0.36163 (1)
N=50 p=0.0001: middle/low 1.3197, high F 0.99830 (1)
N=20 p=1.0: middle/low 1.0000, high F 0.04762 (1)
Wells 50, capture p 0.08 (1), temperature 77 K
Period 50, barrier 45, well 5 nm
Field 10, emission scale 5, contact scale 1 kV/cm
Current density 1.0e-04 A/cm2, area 1.0e-04 cm2
Current 10.00 nA, gain 0.2500 (1)
Noise ratio F 0.4800 (1), S 1.5381e-27 A2/Hz
Noise current 39.218 fA/sqrt(Hz)
GR limit 40.027, full shot 56.607 fA/sqrt(Hz)
Same current at p=1: 8.005 fA/sqrt(Hz)
Drift velocity 5.0e+06 cm/s, lifetime 12.50 ps, transit 50.00 ps
Relative permittivity 12.9 (1); rates/(2 pi): emission 222.9, contact 13934.2 Hz
Frequency 0.01 Hz: F 0.47620 (1)
Frequency 100 Hz: F 0.47774 (1)
Frequency 1000 Hz: F 0.51495 (1)
Frequency 10000 Hz: F 0.45355 (1)
Frequency 100000 Hz: F 0.36353 (1)
Frequency 1e+07 Hz: F 0.36163 (1)
Contact r 0.0160 (1), noise-power change -0.79 %
Alternating p +/-30 %: gain 0.2747 (1), noise-power change 10.30 %
Drop per period 50.0 meV, kT 6.64 meV, reverse/forward 5.34e-04 (1)
Equilibrium noise at model resistance / S: 0.0217 (1)
Activation 0.15 eV, masses barrier 0.09, well 0.067 m_e, sheet density 4.0e+11 cm^-2
Ground-state tunnelling estimate 2.63e-15 A/cm2
Free path 20 nm, impact-ionization path chance 5.53e-04 (1)
Barrier-state filling 1.42e-09 (1)
One-electron field step / emission scale 2.81e-07 (1)
Thermal current sensitivity 29.4 %/K
Transit-time frequency 3.18 GHz
done: every assertion held
```
